**Scalar and vector Stark-induced amplitudes, tested for Li 2s→3s**

The program tests the amplitude A = α E·ε + iβ σ·(E×ε), where E is the static field, ε the light polarization and σ the vector of Pauli matrices. It asserts the angular factors against Clebsch–Gordan sums, and the complete spin matrix against diagonalization in a finite static field. The orbital energies and the magnitude of α are compared with a separate Gaussian-basis calculation. Further assertions cover basis convergence, the first-order spin-orbit formula for β and the absence of a first-order change in α. For frozen-core Hartree–Fock lithium the output gives α = −26.6 and β = −0.0126 atomic units, with about nine tenths of β coming from changes of the p radial functions. These are values of the model, not of real lithium. The spin-orbit operator contains only the nuclear and direct core field, and including the core exchange terms lowers the magnitude of β by a factor of 3.4, to β ≈ −0.0037. Core polarization, also left out, shifts α to about −36. With the spin-orbit interaction off, the formula gives β = 0, and the finite-field value vanishes within the numerical tolerance. An artificial case with identical p_1/2 and p_3/2 energies but different radial functions gives β = −41.6 atomic units, so equal energies alone do not make β vanish.

## Numerical verification

```python
"""
Result under test: the Stark-induced ns -> n's dipole amplitude is
    A = alpha E.eps + i beta sigma.(E x eps),
    alpha = -[R1(Ei) + R1(Ef) + 2 R3(Ei) + 2 R3(Ef)] / 9,
    beta  =  [R1(Ei) - R3(Ei) - R1(Ef) + R3(Ef)] / 9.
R1 and R3 are radial sums <f|r (W-h_j)^(-1) r|i> over p_1/2 and p_3/2.
E is the static field, eps the light polarization, sigma the Pauli matrices.
Without spin-orbit interaction h_1/2 = h_3/2 and beta = 0.
Example: Li 2s -> 3s, frozen-core Hartree-Fock, Hartree atomic units.
The spin-orbit operator is xi(r) L.S; xi uses the nuclear and direct core field.
"""
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan
from pyscf import gto

NUCLEAR_CHARGE = 3
ALPHA_FS = constants.fine_structure

# Radial quadrature and spectral cumulative integration on r = rmax*t^2.
n_grid, r_max = 240, 120.0
x, weights = leggauss(n_grid)
t = (x + 1) / 2
r = r_max * t**2
jacobian = r_max * t
wr = weights * jacobian
legendre = legvander(x, n_grid)
previous = np.column_stack([-np.ones(n_grid), legendre[:, :n_grid - 1]])
cumulative = 0.5 * (legendre[:, 1:] - previous) @ (
    legendre[:, :n_grid].T * weights)


def inner_integral(f):
    return (f * jacobian) @ cumulative.T


def multipole_potential(density, k):
    inside = inner_integral(density * r**k)
    outer_density = density / r**(k + 1)
    total = np.sum(outer_density * wr, axis=-1, keepdims=True)
    outside = total - inner_integral(outer_density)
    return inside / r**(k + 1) + r**k * outside


def radial_basis(size, scale, l):
    """Orthonormal Laguerre functions and their radial derivatives."""
    z = 2 * scale * r
    values, slopes = [], []
    for k in range(size):
        norm = np.exp(0.5 * (np.log(2 * scale) + gammaln(k + 1)
                             - gammaln(k + 2*l + 3)))
        poly = eval_genlaguerre(k, 2*l + 2, z)
        lower = eval_genlaguerre(k-1, 2*l + 3, z) if k else np.zeros_like(z)
        values.append(norm * z**(l+1) * np.exp(-z/2) * poly)
        slopes.append(2*scale*norm * z**l * np.exp(-z/2)
                      * ((l + 1 - z/2)*poly - z*lower))
    return np.array(values), np.array(slopes)


def lithium_model(size, scale):
    bs, dbs = radial_basis(size, scale, 0)
    bp, dbp = radial_basis(size, scale, 1)
    assert np.allclose((bs*wr) @ bs.T, np.eye(size), atol=1e-9)
    assert np.allclose((bp*wr) @ bp.T, np.eye(size), atol=1e-9)

    def bare(b, db, l):
        potential = l*(l+1)/(2*r**2) - NUCLEAR_CHARGE/r
        return 0.5*(db*wr) @ db.T + (b*potential*wr) @ b.T

    def fock(b, one_body, core, l):
        direct = 2*multipole_potential(core**2, 0)
        pair = b * core
        exchange = (pair*wr) @ multipole_potential(pair, l).T / (2*l+1)
        matrix = one_body + (b*direct*wr) @ b.T - exchange
        return (matrix + matrix.T)/2

    h0s, h0p = bare(bs, dbs, 0), bare(bp, dbp, 1)
    core = eigh(h0s)[1][:, 0] @ bs
    old_energy = 0.0
    for _ in range(100):
        energies, vectors = eigh(fock(bs, h0s, core, 0))
        core = vectors[:, 0] @ bs
        if abs(energies[0] - old_energy) < 1e-12:
            break
        old_energy = energies[0]
    else:
        raise AssertionError("core iteration did not converge")
    hs, hp = fock(bs, h0s, core, 0), fock(bp, h0p, core, 1)
    es, cs = eigh(hs)
    ep, cp = eigh(hp)
    cs *= np.where(cs.T @ bs[:, 5] < 0, -1, 1)
    cp *= np.where(cp.T @ bp[:, 5] < 0, -1, 1)
    enclosed = inner_integral(core**2)
    xi_r = ALPHA_FS**2/2 * (NUCLEAR_CHARGE - 2*enclosed)/r**3
    xi = (bp*xi_r*wr) @ bp.T
    dipole = (bp*r*wr) @ bs.T
    ci, cf = cs[:, 1], cs[:, 2]
    return SimpleNamespace(hs=hs, hp=hp, es=es, ep=ep, cp=cp, xi=xi,
                           dipole=dipole, ci=ci, cf=cf, vi=dipole@ci,
                           vf=dipole@cf, ei=es[1], ef=es[2])


def polarizabilities(m, h_half, h_three_half):
    def radial_sum(energy, h):
        return m.vf @ np.linalg.solve(energy*np.eye(len(h)) - h, m.vi)
    ri1, rf1 = radial_sum(m.ei, h_half), radial_sum(m.ef, h_half)
    ri3, rf3 = radial_sum(m.ei, h_three_half), radial_sum(m.ef, h_three_half)
    return (-(ri1 + rf1 + 2*ri3 + 2*rf3)/9,
            (ri1 - ri3 - rf1 + rf3)/9)


def with_spin_orbit(m, factor, operator=None):
    xi = m.xi if operator is None else operator
    return polarizabilities(m, m.hp - factor*xi, m.hp + factor*xi/2)


def first_order_terms(m):
    f, i = m.cp.T @ m.vf, m.cp.T @ m.vi
    xi = m.cp.T @ m.xi @ m.cp
    at_i = np.outer(f/(m.ei-m.ep), i/(m.ei-m.ep))*xi
    at_f = np.outer(f/(m.ef-m.ep), i/(m.ef-m.ep))*xi
    alpha_terms = -f*i*(1/(m.ei-m.ep) + 1/(m.ef-m.ep))/3
    return alpha_terms, -(at_i-at_f)/6, xi, f, i


li = lithium_model(30, 1.0)
alpha_terms, beta_terms, xi_states, f_radial, i_radial = first_order_terms(li)
alpha0, beta0 = with_spin_orbit(li, 0)
beta_first = beta_terms.sum()
beta_splitting = np.trace(beta_terms)
beta_radial = beta_first - beta_splitting

# Basis convergence of both main results.
check = lithium_model(24, 1.2)
check_alpha, check_beta, *_ = first_order_terms(check)
assert np.isclose(alpha0, check_alpha.sum(), rtol=1e-4)
assert np.isclose(beta_first, check_beta.sum(), rtol=1e-3)

# First-order laws against central differences of the full resolvents.
plus, minus = with_spin_orbit(li, 1), with_spin_orbit(li, -1)
beta_slope = (plus[1]-minus[1])/2
alpha_slope = (plus[0]-minus[0])/2
assert np.isclose(beta_slope, beta_first, rtol=5e-4)
assert abs(alpha_slope) < 1e-3*abs(beta_first)
xi_diagonal = li.cp @ np.diag(np.diag(xi_states)) @ li.cp.T
split_slope = (with_spin_orbit(li, 1, xi_diagonal)[1]
               - with_spin_orbit(li, -1, xi_diagonal)[1])/2
assert np.isclose(split_slope, beta_splitting, rtol=5e-4)

# Angular factors from explicit Clebsch-Gordan sums.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spherical = {1: -np.array([1, 1j, 0])/np.sqrt(2), 0: np.array([0, 0, 1]),
             -1: np.array([1, -1j, 0])/np.sqrt(2)}
a_vec, b_vec = np.array([0.3, -0.7, 1.1]), np.array([-0.4, 0.9, 0.2])
half = Rational(1, 2)
for two_j in (1, 3):
    j = Rational(two_j, 2)
    projector = np.zeros((6, 6), complex)
    for two_m in range(-two_j, two_j+1, 2):
        state = np.zeros(6, complex)
        for ml in (-1, 0, 1):
            for s_index, ms in enumerate((half, -half)):
                cg = float(clebsch_gordan(1, half, j, ml, ms,
                                          Rational(two_m, 2)))
                state += cg*np.kron(spherical[ml], np.eye(2)[s_index])
        projector += np.outer(state, state.conj())
    left = np.kron(a_vec[:, None], np.eye(2))/np.sqrt(3)
    right = np.kron(b_vec[:, None], np.eye(2))/np.sqrt(3)
    explicit = left.T @ projector @ right
    cross_spin = np.einsum("k,kab->ab", np.cross(a_vec, b_vec), pauli)
    scalar_weight, vector_weight = (1, 1) if two_j == 1 else (2, -1)
    predicted = (scalar_weight*(a_vec@b_vec)*np.eye(2)
                 + 1j*vector_weight*cross_spin)/9
    assert np.allclose(explicit, predicted, atol=1e-12)

# Angular dipole matrices by quadrature on the sphere.
u, wu = leggauss(6)
phi = np.arange(12)*2*np.pi/12
uu, pp = np.meshgrid(u, phi, indexing="ij")
normal = np.array([np.sqrt(1-uu**2)*np.cos(pp),
                   np.sqrt(1-uu**2)*np.sin(pp), uu]).reshape(3, -1)
sphere_weight = np.repeat(wu*2*np.pi/12, 12)
harmonics = np.vstack([np.ones(normal.shape[1])/np.sqrt(4*np.pi),
                       np.sqrt(3/(4*np.pi))*normal])
position, spin_orbit_angle = [], np.zeros((8, 8), complex)
levi = np.zeros((3, 3, 3))
for p, q, s in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[p, q, s], levi[p, s, q] = 1, -1
for k in range(3):
    angular = (harmonics*normal[k]*sphere_weight) @ harmonics.T
    raising = np.zeros((4, 4))
    raising[1:, 0] = angular[1:, 0]
    block = np.kron(np.kron(raising, np.eye(2)), li.dipole)
    position.append(block + block.T)
    orbital = np.zeros((4, 4), complex)
    orbital[1:, 1:] = -1j*levi[k]
    spin_orbit_angle += np.kron(orbital, pauli[k]/2)
position = np.array(position)
field_dir, light_dir = np.array([0, 0.6, 0.8]), np.array([0.8, 0, 0.6])
cross_dir = np.cross(field_dir, light_dir)


def finite_field_matrix(h_half, h_three_half):
    """Diagonalize in a finite field; remove the leading even field error."""
    coupling = 2*(h_three_half-h_half)/3
    center = h_three_half-coupling/2
    h0 = (np.kron(np.diag([1, 1, 0, 0, 0, 0, 0, 0]), li.hs)
          + np.kron(np.diag([0, 0, 1, 1, 1, 1, 1, 1]), center)
          + np.kron(spin_orbit_angle, coupling))
    s_spin = np.eye(8)[:, :2]
    initial = np.kron(s_spin, li.ci[:, None])
    final = np.kron(s_spin, li.cf[:, None])
    light = np.einsum("k,kab->ab", light_dir, position)
    static = np.einsum("k,kab->ab", field_dir, position)

    def amplitude(strength):
        vectors = eigh(h0 + strength*static)[1]

        def dressed(reference):
            overlap = np.linalg.norm(vectors.conj().T @ reference, axis=1)
            subspace = vectors[:, np.argsort(overlap)[-2:]]
            return subspace @ (subspace.conj().T @ reference)
        return -dressed(final).conj().T @ light @ dressed(initial)/strength
    step = 5e-5
    return (4*amplitude(step)-amplitude(2*step))/3


def split_matrix(matrix):
    spin = np.einsum("k,kab->ab", cross_dir, pauli)
    scalar = np.trace(matrix)/(2*field_dir@light_dir)
    vector = np.trace(matrix@spin)/(2j*cross_dir@cross_dir)
    return scalar, vector


# Three cases: no coupling, enlarged coupling, equal spectra with rotated states.
enlargement = 100
angle = 0.1
rotation = np.eye(len(li.hp))
rotation[:2, :2] = [[np.cos(angle), -np.sin(angle)],
                    [np.sin(angle), np.cos(angle)]]
unitary = li.cp @ rotation @ li.cp.T
isospectral = unitary @ li.hp @ unitary.T
assert np.allclose(np.linalg.eigvalsh(isospectral), li.ep,
                   rtol=1e-10, atol=1e-9)
cases = [(li.hp, li.hp),
         (li.hp-enlargement*li.xi, li.hp+enlargement*li.xi/2),
         (isospectral, li.hp)]
field_results, formula_results = [], []
for h_half, h_three_half in cases:
    matrix = finite_field_matrix(h_half, h_three_half)
    measured = split_matrix(matrix)
    formula = polarizabilities(li, h_half, h_three_half)
    spin = np.einsum("k,kab->ab", cross_dir, pauli)
    complete = (formula[0]*(field_dir@light_dir)*np.eye(2)
                + 1j*formula[1]*spin)
    # Absolute allowance covers eigenvector roundoff divided by the small field.
    assert np.allclose(matrix, complete, rtol=3e-4, atol=1e-4)
    assert np.isclose(measured[0], formula[0], rtol=3e-4, atol=1e-4)
    assert np.isclose(measured[1], formula[1], rtol=3e-3, atol=5e-5)
    field_results.append(measured)
    formula_results.append(formula)
assert abs(field_results[0][1]) < 5e-5
assert abs(field_results[1][1]) > 1e-3
assert abs(field_results[2][1]) > 1e-2
strength = np.trace(matrix.conj().T @ matrix).real/2
strength_formula = (formula[0]**2*(field_dir@light_dir)**2
                    + formula[1]**2*(cross_dir@cross_dir))
assert np.isclose(strength, strength_formula, rtol=1e-3)

# Independent Gaussian calculation of orbital energies and scalar response.
shells = [[0, [0.005*2.2**k, 1.0]] for k in range(20)]
shells += [[1, [0.004*2.2**k, 1.0]] for k in range(13)]
mol = gto.M(atom="Li 0 0 0", charge=1, spin=0, basis={"Li": shells}, verbose=0)
overlap = mol.intor("int1e_ovlp")
one_body = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
repulsion = mol.intor("int2e")
orbital_energy, orbitals = eigh(one_body, overlap)
old_core = 0.0
for _ in range(100):
    density = 2*np.outer(orbitals[:, 0], orbitals[:, 0])
    direct = np.tensordot(repulsion, density, axes=([2, 3], [0, 1]))
    exchange = np.tensordot(repulsion, density, axes=([1, 2], [0, 1]))
    orbital_energy, orbitals = eigh(one_body+direct-exchange/2, overlap)
    if abs(orbital_energy[0]-old_core) < 1e-11:
        break
    old_core = orbital_energy[0]
else:
    raise AssertionError("Gaussian core iteration did not converge")
gaussian_levels = orbital_energy[[0, 1, 2, 5]]
radial_levels = np.array([li.es[0], li.ei, li.ep[0], li.ef])
assert np.allclose(gaussian_levels, radial_levels, atol=1e-4)
z_matrix = orbitals.T @ mol.intor("int1e_r")[2] @ orbitals
others = np.delete(np.arange(len(orbital_energy)), [1, 5])
denominators = (1/(orbital_energy[1]-orbital_energy[others])
                + 1/(orbital_energy[5]-orbital_energy[others]))
alpha_gaussian = -np.sum(z_matrix[5, others]*z_matrix[others, 1]*denominators)
assert np.isclose(abs(alpha_gaussian), abs(alpha0), rtol=3e-3)

field_si = 1e6
field_au = field_si/constants.physical_constants[
    "atomic unit of electric field"][0]
bohr_angstrom = constants.physical_constants["Bohr radius"][0]*1e10

print("Li 2s -> 3s, frozen-core Hartree-Fock; a.u. = Hartree atomic units")
print(f"radial basis functions per l: {len(li.hp)}")
print(f"core 1s energy: {li.es[0]:.6f} hartree")
print(f"2s energy: {li.ei:.6f} hartree")
print(f"2p energy: {li.ep[0]:.6f} hartree")
print(f"3s energy: {li.ef:.6f} hartree")
print(f"3p energy: {li.ep[1]:.6f} hartree")
print(f"2s-3s transition energy: {li.ef-li.ei:.6f} hartree")
print(f"radial <2p|r|2s>: {i_radial[0]:.5f} bohr")
print(f"radial <3s|r|2p>: {f_radial[0]:.5f} bohr")
print(f"radial <3p|r|2s>: {i_radial[1]:.5f} bohr")
print(f"radial <3s|r|3p>: {f_radial[1]:.5f} bohr")
print(f"2p expectation of xi: {xi_states[0, 0]:.5e} hartree")
print(f"first-order 2p splitting: {1.5*xi_states[0, 0]:.5e} hartree")
print(f"alpha contribution of 2p: {alpha_terms[0]:.5f} a.u.")
print(f"alpha contribution of 3p: {alpha_terms[1]:.5f} a.u.")
print(f"alpha contribution of all other p: {alpha_terms[2:].sum():.5f} a.u.")
print(f"alpha, spin-orbit off: {alpha0:.5f} a.u.")
print(f"absolute alpha, Gaussian check: {abs(alpha_gaussian):.5f} a.u.")
print(f"beta formula, spin-orbit off: {beta0:.2e} a.u.")
print(f"beta, first order in spin-orbit: {beta_first:.5e} a.u.")
print(f"beta from central difference: {beta_slope:.5e} a.u.")
print(f"beta part from energy splittings: {beta_splitting:.5e} a.u.")
print(f"  of which 2p splitting: {beta_terms[0, 0]:.5e} a.u.")
print(f"beta part from radial-function changes: {beta_radial:.5e} a.u.")
print(f"first-order spin-orbit change of alpha: {alpha_slope:.2e} a.u.")
print(f"beta/alpha: {beta_first/alpha0:.5e} (dimensionless)")
print(f"alpha converted: {alpha0*bohr_angstrom**3:.5f} angstrom^3")
print(f"beta converted: {beta_first*bohr_angstrom**3:.5e} angstrom^3")
print(f"test spin-orbit enlargement: {enlargement} (dimensionless)")
print(f"enlarged beta, resolvent: {formula_results[1][1]:.5e} a.u.")
print(f"enlarged beta, finite field: {field_results[1][1].real:.5e} a.u.")
print(f"isospectral test, 2p-3p rotation: {angle:.2f} rad")
print(f"isospectral beta, resolvent: {formula_results[2][1]:.5f} a.u.")
print(f"isospectral beta, finite field: {field_results[2][1].real:.5f} a.u.")
print(f"example static field: {field_si/1e5:.1f} kV/cm")
print(f"example static field: {field_au:.5e} a.u.")
print(f"parallel amplitude alpha*E: {alpha0*field_au:.5e} e*bohr")
print(f"perpendicular amplitude scale beta*E: {beta_first*field_au:.5e} e*bohr")
print(f"perpendicular/parallel strength: {(beta_first/alpha0)**2:.5e}")
print("all assertions hold")
```

Running it gives:

```
Li 2s -> 3s, frozen-core Hartree-Fock; a.u. = Hartree atomic units
radial basis functions per l: 30
core 1s energy: -2.792364 hartree
2s energy: -0.196304 hartree
2p energy: -0.128637 hartree
3s energy: -0.073797 hartree
3p energy: -0.056771 hartree
2s-3s transition energy: 0.122507 hartree
radial <2p|r|2s>: -4.12080 bohr
radial <3s|r|2p>: 3.04620 bohr
radial <3p|r|2s>: 0.19023 bohr
radial <3s|r|3p>: -10.41445 bohr
2p expectation of xi: 2.17860e-06 hartree
first-order 2p splitting: 3.26790e-06 hartree
alpha contribution of 2p: 14.46425 a.u.
alpha contribution of 3p: -43.52076 a.u.
alpha contribution of all other p: 2.45212 a.u.
alpha, spin-orbit off: -26.60440 a.u.
absolute alpha, Gaussian check: 26.65697 a.u.
beta formula, spin-orbit off: 0.00e+00 a.u.
beta, first order in spin-orbit: -1.25624e-02 a.u.
beta from central difference: -1.25624e-02 a.u.
beta part from energy splittings: -1.28474e-03 a.u.
  of which 2p splitting: -5.20150e-04 a.u.
beta part from radial-function changes: -1.12777e-02 a.u.
first-order spin-orbit change of alpha: -6.79e-10 a.u.
beta/alpha: 4.72194e-04 (dimensionless)
alpha converted: -3.94236 angstrom^3
beta converted: -1.86156e-03 angstrom^3
test spin-orbit enlargement: 100 (dimensionless)
enlarged beta, resolvent: -1.27069e+00 a.u.
enlarged beta, finite field: -1.27068e+00 a.u.
isospectral test, 2p-3p rotation: 0.10 rad
isospectral beta, resolvent: -41.59505 a.u.
isospectral beta, finite field: -41.59499 a.u.
example static field: 10.0 kV/cm
example static field: 1.94469e-06 a.u.
parallel amplitude alpha*E: -5.17373e-05 e*bohr
perpendicular amplitude scale beta*E: -2.44300e-08 e*bohr
perpendicular/parallel strength: 2.22967e-07
all assertions hold
```
